# Crossover temperature from matched Mott and Efros-Shklovskii activation energies: verification in Python

```python
# Result under test: in three dimensions the local activation energies of
#   Mott hopping                rho = rho_M  exp[(TM/T)^(1/4)]
#   Efros-Shklovskii hopping    rho = rho_ES exp[(TES/T)^(1/2)]
# are equal at Tc = 16 TES^2 / TM (temperature-independent prefactors).
# W = d ln(rho) / d(1/kT) is the local activation energy; xi is the
# localization length; g0 the density of states outside a soft gap of
# scale Delta, g(E) = g0 E^2/(E^2 + Delta^2); eta is the hopping exponent.
# Energies are in eV, lengths in nm, temperatures in K.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

kB = constants.k / constants.e


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def local_energy(log_rho, T, h=1e-4):
    """Central difference of ln(rho) with respect to 1/kT."""
    beta = 1 / (kB * T)
    up = log_rho(1 / (kB * beta * (1 + h)))
    down = log_rho(1 / (kB * beta * (1 - h)))
    return (up - down) / (2 * beta * h)


def laws(TM, TES, s=0.0):
    """Logarithms of the two laws; s is a power T^s in the Mott prefactor."""
    mott = lambda T: (TM / T) ** 0.25 + s * np.log(T)
    es = lambda T: (TES / T) ** 0.5
    return mott, es


def crossing(TM, TES, s=0.0, low=None, high=None):
    """Temperature of equal numerical activation energies."""
    mott, es = laws(TM, TES, s)
    low = 1e-3 if low is None else low
    high = 1e5 if high is None else high
    gap = lambda T: (local_energy(mott, T) - local_energy(es, T)) / (kB * T)
    return brentq(gap, low, high, xtol=1e-10)


def states(E, g0, Delta):
    """States per volume between the Fermi level and E."""
    return g0 * E if Delta == 0 else g0 * (E - Delta * np.arctan(E / Delta))


def best_hop(T, g0, xi, Delta, scale):
    """Minimize 2r/xi + E/kT with one state in the sphere of radius r."""
    def exponent(log_x):
        E = scale * np.exp(log_x)
        r = (3 / (4 * np.pi * states(E, g0, Delta))) ** (1 / 3)
        return 2 * r / xi + E / (kB * T)
    res = minimize_scalar(exponent, bounds=(-8, 20), method="bounded",
                          options={"xatol": 1e-10, "maxiter": 500})
    return res.fun, scale * np.exp(res.x)


def soft_gap_model(TM, TES, xi):
    """Microscopic parameters whose two limits should give TM and TES."""
    g0 = 512 / (9 * np.pi * kB * TM * xi**3)
    Delta = 2 * kB * TES**1.5 / TM**0.5 / 9
    eta = lambda T: best_hop(T, g0, xi, Delta, Delta)[0]
    energy = lambda T: best_hop(T, g0, xi, Delta, Delta)[1]
    return g0, Delta, eta, energy


def log_slope(eta, T, h=1e-3):
    """p = -d ln(eta)/d ln(T)."""
    return -(np.log(eta(T * np.exp(h))) - np.log(eta(T * np.exp(-h)))) / (2 * h)


# --- The crossing, from numerical derivatives, for very different inputs
for tm, tes in [(2.5e6, 2000.0), (1e5, 300.0), (4e7, 5000.0)]:
    assert close(crossing(tm, tes), 16 * tes**2 / tm, 1e-6)

# --- Model inputs of the worked example
TM, TES, xi = 2.5e6, 2000.0, 2.0
thickness = 50.0       # nm
tail_width = 0.080     # eV, exponential tail of the density of states
edge = 0.100           # eV, mobility edge above the Fermi level
field = 1e-4           # MV/cm
band_ratio = 1e3       # band prefactor over hopping prefactor

Tc = 16 * TES**2 / TM
mott, es = laws(TM, TES)
Wc = local_energy(mott, Tc)
assert close(Wc, 2 * kB * TES**1.5 / TM**0.5, 1e-6)
assert local_energy(es, Tc / 2) > local_energy(mott, Tc / 2)
assert local_energy(es, Tc * 2) < local_energy(mott, Tc * 2)
eta_M, eta_ES = mott(Tc), es(Tc)
jump = eta_M - eta_ES
T_cross_num = crossing(TM, TES)
assert close(mott(T_cross_num) - es(T_cross_num), (TM / TES) ** 0.5 / 4, 1e-6)
assert close(mott(T_cross_num) / es(T_cross_num), 2, 1e-6)
T_equal_exp = brentq(lambda T: mott(T) - es(T), 1e-3, 1e5)
assert close(T_equal_exp, TES**2 / TM, 1e-8)

# --- Hop optimization: both laws, hop energies and hop lengths
g0, Delta, eta, energy = soft_gap_model(TM, TES, xi)
x_test = 2.3
integral = quad(lambda E: g0 * E**2 / (E**2 + Delta**2), 0, x_test * Delta)[0]
assert close(integral, states(x_test * Delta, g0, Delta), 1e-8)
for T in (5.0, 25.0, 200.0):
    e0, E0 = best_hop(T, g0, xi, 0, Delta)
    assert close(e0, mott(T), 1e-8)
    assert close(E0, local_energy(mott, T), 1e-5)
    r0 = (3 / (4 * np.pi * g0 * E0)) ** (1 / 3)
    assert close(r0, 3 / 8 * xi * mott(T), 1e-5)
T_low = Tc * 1e-5
assert close(eta(T_low), es(T_low), 1e-3)
E_low = energy(T_low)
r_low = (3 / (4 * np.pi * states(E_low, g0, Delta))) ** (1 / 3)
assert close(r_low, xi * es(T_low) / 4, 2e-3)
assert close(eta(Tc * 1e6), mott(Tc * 1e6), 1e-3)
for T in (Tc / 50, Tc / 5, Tc, 5 * Tc):
    assert close(local_energy(eta, T, 1e-3), energy(T), 1e-4)
    x = energy(T) / Delta
    q = x**3 / (3 * (x - np.arctan(x)) * (1 + x**2))
    assert close(log_slope(eta, T), q / (1 + q), 1e-4)

# --- Where the soft-gap crossover really has its midpoint
T_mid = brentq(lambda T: log_slope(eta, T) - 0.375, Tc / 200, Tc, xtol=1e-8)
tm2, tes2 = 1e5, 300.0
tc2 = 16 * tes2**2 / tm2
eta2 = soft_gap_model(tm2, tes2, 5.0)[2]
mid2 = brentq(lambda T: log_slope(eta2, T) - 0.375, tc2 / 200, tc2, xtol=1e-8)
assert close(mid2 / tc2, T_mid / Tc, 1e-3)
assert 0.7 < T_mid / T_equal_exp < 1.3
assert log_slope(eta, Tc) < 0.30
assert energy(Tc) > Wc

# --- Sensitivity to fitted slopes and to the prefactor
T_slope_up = crossing(TM * 0.95**4, TES * 1.05**2)
T_slope_down = crossing(TM * 1.05**4, TES * 0.95**2)
assert close(T_slope_up / Tc, (1.05 / 0.95) ** 4, 1e-5)
T_pref = {}
for s in (0.5, -0.5):
    T_pref[s] = crossing(TM, TES, s, 5.0, 200.0)
    A, B = TM**0.25 / 4, TES**0.5 / 2
    y = (A + np.sqrt(A * A - 4 * B * s)) / (2 * B)
    assert close(T_pref[s], y**-4, 1e-5)

# --- Size of neglected effects
r_M, r_ES = 3 / 8 * xi * eta_M, xi * eta_ES / 4
T_thin = brentq(lambda T: xi * es(T) / 4 - thickness, 1e-4, 100)
assert close(T_thin, TES * xi**2 / (16 * thickness**2), 1e-6)
tail_change = np.exp(Wc / tail_width) - 1
field_eV_nm = field * 0.1   # 1 MV/cm = 0.1 V/nm
field_ratio = field_eV_nm * r_M / (kB * Tc)
field_limit = kB * Tc / r_M / 0.1


def band_onset(ratio):
    """Temperature where band and Mott conductivities are equal."""
    return brentq(lambda T: edge / (kB * T) - np.log(ratio) - mott(T), 10, 300)


T_band_1, T_band_R = band_onset(1.0), band_onset(band_ratio)
log10_band = lambda T: (np.log(band_ratio) + mott(T) - edge / (kB * T)) / np.log(10)
assert Tc < T_band_R < T_band_1
assert log10_band(Tc) < 0 < log10_band(300.0)

print(f"Input TM = {TM:.3e} K")
print(f"Input TES = {TES:.0f} K")
print(f"Input localization length = {xi:.1f} nm")
print(f"Input film thickness = {thickness:.0f} nm")
print(f"Ratio TM/TES = {TM/TES:.0f}")
print(f"Tc from formula = {Tc:.2f} K")
print(f"Tc from numerical derivatives = {T_cross_num:.2f} K")
print(f"kTc = {1e3*kB*Tc:.3f} meV")
print(f"Common activation energy at Tc = {1e3*Wc:.2f} meV")
print(f"Mott exponent at Tc = {eta_M:.2f}")
print(f"ES exponent at Tc = {eta_ES:.2f}")
print(f"ln(rho_ES/rho_M) for continuity = {jump:.2f}")
print(f"rho_ES/rho_M for continuity = {np.exp(jump):.3g}")
print(f"Equal-exponent temperature = {T_equal_exp:.2f} K")
print(f"Mott hop length at Tc = {r_M:.2f} nm")
print(f"ES hop length at Tc = {r_ES:.2f} nm")
print(f"Implied g0 = {g0*1e21:.3e} 1/(eV cm3)")
print(f"Soft-gap scale Delta = {1e3*Delta:.3f} meV")
print(f"Wc/Delta = {Wc/Delta:.3f}")
print("Soft-gap model: T/Tc, T (K), p, W, W_Mott, W_ES (meV)")
for f in (10, 1, 1 / 16, 1 / 100):
    T = f * Tc
    print(f"  {f:.4f} {T:.3f} {log_slope(eta, T):.3f} {1e3*energy(T):.3f}"
          f" {1e3*local_energy(mott, T):.3f} {1e3*local_energy(es, T):.3f}")
print(f"Soft-gap W / common W at Tc = {energy(Tc)/Wc:.3f}")
print(f"Soft-gap midpoint (p = 3/8) = {T_mid:.3f} K")
print(f"Tc / midpoint = {Tc/T_mid:.2f}")
print(f"Midpoint / equal-exponent temperature = {T_mid/T_equal_exp:.3f}")
print(f"kT/Delta at Tc = {kB*Tc/Delta:.2f}")
print(f"kT/Delta at midpoint = {kB*T_mid/Delta:.3f}")
print(f"Tc, ES slope +5%, Mott slope -5% = {T_slope_up:.1f} K")
print(f"Tc, ES slope -5%, Mott slope +5% = {T_slope_down:.1f} K")
print(f"Tc, Mott prefactor T^(+1/2) = {T_pref[0.5]:.1f} K")
print(f"Tc, Mott prefactor T^(-1/2) = {T_pref[-0.5]:.1f} K")
print(f"ES hop length equals thickness at {T_thin:.2f} K")
print(f"Input tail width = {1e3*tail_width:.0f} meV")
print(f"Change of tail density over Wc = {100*tail_change:.1f} %")
print(f"Input field = {field:.1e} MV/cm")
print(f"Field energy per Mott hop / kT at Tc = {field_ratio:.3f}")
print(f"Field where this ratio is one = {field_limit:.2e} MV/cm")
print(f"Input mobility-edge distance = {1e3*edge:.0f} meV")
print(f"Input band/hopping prefactor ratio = {band_ratio:.0f}")
print(f"Band onset, equal prefactors = {T_band_1:.1f} K")
print(f"Band onset, input prefactor ratio = {T_band_R:.1f} K")
print(f"log10(band/Mott conductivity) at Tc = {log10_band(Tc):.1f}")
print(f"log10(band/Mott conductivity) at 300 K = {log10_band(300.0):.1f}")
print("finished without a failed check")
```

Running it gives:

```
Input TM = 2.500e+06 K
Input TES = 2000 K
Input localization length = 2.0 nm
Input film thickness = 50 nm
Ratio TM/TES = 1250
Tc from formula = 25.60 K
Tc from numerical derivatives = 25.60 K
kTc = 2.206 meV
Common activation energy at Tc = 9.75 meV
Mott exponent at Tc = 17.68
ES exponent at Tc = 8.84
ln(rho_ES/rho_M) for continuity = 8.84
rho_ES/rho_M for continuity = 6.9e+03
Equal-exponent temperature = 1.60 K
Mott hop length at Tc = 13.26 nm
ES hop length at Tc = 4.42 nm
Implied g0 = 1.051e+19 1/(eV cm3)
Soft-gap scale Delta = 1.083 meV
Wc/Delta = 9.000
Soft-gap model: T/Tc, T (K), p, W, W_Mott, W_ES (meV)
  10.0000 256.000 0.256 56.491 54.825 30.830
  1.0000 25.600 0.278 11.280 9.749 9.749
  0.0625 1.600 0.370 2.261 1.219 2.437
  0.0100 0.256 0.449 0.932 0.308 0.975
Soft-gap W / common W at Tc = 1.157
Soft-gap midpoint (p = 3/8) = 1.437 K
Tc / midpoint = 17.82
Midpoint / equal-exponent temperature = 0.898
kT/Delta at Tc = 2.04
kT/Delta at midpoint = 0.114
Tc, ES slope +5%, Mott slope -5% = 38.2 K
Tc, ES slope -5%, Mott slope +5% = 17.2 K
Tc, Mott prefactor T^(+1/2) = 44.7 K
Tc, Mott prefactor T^(-1/2) = 17.3 K
ES hop length equals thickness at 0.20 K
Input tail width = 80 meV
Change of tail density over Wc = 13.0 %
Input field = 1.0e-04 MV/cm
Field energy per Mott hop / kT at Tc = 0.060
Field where this ratio is one = 1.66e-03 MV/cm
Input mobility-edge distance = 100 meV
Input band/hopping prefactor ratio = 1000
Band onset, equal prefactors = 89.9 K
Band onset, input prefactor ratio = 53.7 K
log10(band/Mott conductivity) at Tc = -9.0
log10(band/Mott conductivity) at 300 K = 5.5
finished without a failed check
```
